# Photocurrent from Dyson orbitals and its reduction to the diagonal spectral function

## What symmetry and dimensions fix

Light ejects one electron from an \(N\)-electron system into an orbital \(k\). If the electron leaves without further interaction, the system contributes through the removal operators \(c_q\), and the light through the matrix elements \(\Delta_{kq}\) between bound orbitals \(q\) and \(k\). A rate of second order in the field contains one factor \(\Delta_{kp}\) and one factor \(\Delta_{kq}^*\).

The rate cannot depend on the choice of bound orbitals. Under \(\phi'_a=\sum_q\phi_qU_{qa}\), with \(U\) unitary, the matrix elements become \(\sum_q\Delta_{kq}U_{qa}\) and the operators become \(\sum_qU^*_{qa}c_q\). An invariant form contracts the two indices with a matrix \(A_{pq}\) built from one \(c_p\) and one \(c_q^\dagger\):
\[
J_k\propto\sum_{pq}\Delta_{kp}A_{pq}\Delta_{kq}^* .
\]
In Hartree atomic units (\(\hbar=m=e=1\)) a rate has the dimension of energy. Since \(\Delta\) is an energy, \(A\) is an inverse energy: a density of removal strength per unit energy. Invariance alone would also allow \(\sum_p|\Delta_{kp}|^2\sum_qA_{qq}\); the choice of the form above and the numerical factor come from dynamics. The diagonal part alone, \(\sum_p|\Delta_{kp}|^2A_{pp}\), is in general not invariant under \(U\), so it needs a reason to prefer one basis.

## Assumptions and theorem

Let \(|0\rangle\) be the nondegenerate \(N\)-electron ground state, of energy \(E_0\), and \(|s\rangle\) the eigenstates of the \((N-1)\)-electron ion, of energies \(E_s\). Orbitals are orthonormal and include spin. Define
\[
g_s(q)=\langle s|c_q|0\rangle,\qquad \varepsilon_s=E_0-E_s .
\]
The function \(g_s(x)=\sum_q\phi_q(x)g_s(q)\) is the Dyson orbital of line \(s\); \(\varepsilon_s\) is its removal energy, negative for a bound electron. The assumptions are:

1. The field is weak and spatially uniform over the target, and one photon is absorbed.
2. The orbital \(k\) is orthogonal to the bound orbitals and empty in the target: \(c_k|0\rangle=0\) and \(c_k|s\rangle=0\).
3. The final state is \(c_k^\dagger|s\rangle\), with energy \(\varepsilon_k+E_s\). This is the sudden approximation.

**Theorem.** Under these assumptions, at zero temperature,
\[
J_k(\omega)=2\pi\sum_s\Big|\sum_q\Delta_{kq}g_s(q)\Big|^2\delta(\varepsilon_k-\omega-\varepsilon_s)
=2\pi\sum_{pq}\Delta_{kp}A_{pq}(\varepsilon_k-\omega)\Delta_{kq}^*,
\]
\[
A_{pq}(E)=\sum_s g_s(p)g_s(q)^*\,\delta(E-\varepsilon_s).
\]

## Lemma 1: the golden rule

The electron has charge \(-1\), so its kinetic energy in the field is \((\mathbf p+\mathbf A/c)^2/2\). Take \(\mathbf A(t)=\mathbf A_0(e^{i\omega t}+e^{-i\omega t})\), with real, uniform \(\mathbf A_0\). Then \(\mathbf p\) commutes with \(\mathbf A\), and the coupling is
\[
\Delta\,(e^{i\omega t}+e^{-i\omega t})+\frac{N\mathbf A^2}{2c^2},\qquad
\Delta=\frac1c\sum_{i=1}^N\mathbf A_0\cdot\mathbf p_i=\sum_{pq}\Delta_{pq}c_p^\dagger c_q .
\]
The \(\mathbf A^2\) term is a number at fixed \(N\). It changes a common phase and causes no transition.

Let \(|f\rangle\) be a final eigenstate and \(x=E_f-E_0-\omega\). The first-order amplitude after time \(T\) is
\[
b_f(T)=-i\langle f|\Delta|0\rangle\int_0^T dt\,\big(e^{ixt}+e^{i(x+2\omega)t}\big).
\]
For absorption \(E_f>E_0\), so \(x+2\omega>\omega\) and the second exponential never becomes resonant. Its contribution to the probability, including the cross term, does not grow in proportion to \(T\) when summed over a smooth continuum. The first exponential gives
\[
\left|\int_0^Tdt\,e^{ixt}\right|^2=\frac{4\sin^2(xT/2)}{x^2}\longrightarrow 2\pi T\,\delta(x),
\]
because the substitution \(y=xT/2\) turns its integral over \(x\) into \(2T\int dy\,\sin^2y/y^2=2\pi T\). Division by \(T\) gives
\[
J_k=2\pi\sum_s|\langle\Psi_{ks}|\Delta|0\rangle|^2\,\delta(\varepsilon_k+E_s-E_0-\omega),
\]
where \(|\Psi_{ks}\rangle\) is the final state that ends as an electron in \(k\) and an ion in \(s\). \(\square\)

This is a rate per final orbital. In a box of unit volume the sum over \(\mathbf k\) becomes \(\int k\,d\varepsilon_k\,d\Omega/(2\pi)^3\), since \(k^2dk=k\,d\varepsilon_k\). A spectrum resolved in energy and angle thus carries an extra factor \(k\).

The rule was tested by propagating a two-electron model in the full oscillating field, with photoelectron levels spaced by 0.010 hartree, for 150 atomic units of time. This is shorter than \(2\pi/0.010\approx630\), so the levels still act as a continuum. The emission probabilities of the two lines were \(1.347\times10^{-3}\) and \(5.39\times10^{-4}\), against \(1.353\times10^{-3}\) and \(5.41\times10^{-4}\) from the golden rule with Dyson orbitals. Both lie about 0.5% below the rule.

## Lemma 2: what the sudden approximation drops

Write the commutator of the Hamiltonian with the photoelectron operator as
\[
[H,c_k^\dagger]=\varepsilon_kc_k^\dagger+V_k ,
\]
which defines \(V_k\). With \(E=\varepsilon_k+E_s\), the exact final state is
\[
|\Psi_{ks}\rangle=c_k^\dagger|s\rangle+\frac{1}{E-H-i\eta}V_k|s\rangle,\qquad \eta\to0^+ .
\]

*Proof.* The commutator gives \(Hc_k^\dagger|s\rangle=c_k^\dagger H|s\rangle+\varepsilon_kc_k^\dagger|s\rangle+V_k|s\rangle\), hence \((E-H)c_k^\dagger|s\rangle=-V_k|s\rangle\). Acting with \(E-H\) on the second term gives \(V_k|s\rangle+i\eta(E-H-i\eta)^{-1}V_k|s\rangle\). The last piece vanishes as \(\eta\to0\) provided the volume is taken to infinity first. At fixed finite volume the whole state equals \(-i\eta(E-H-i\eta)^{-1}c_k^\dagger|s\rangle\), which goes to zero unless \(E\) is an eigenvalue of \(H\). With the limits in the stated order the sum is zero, so \(|\Psi_{ks}\rangle\) is an eigenstate of energy \(E\). The sign of \(i\eta\) selects incoming scattered waves, so that the outgoing part is an electron in \(k\) and an ion in \(s\). \(\square\)

If \(k\) is an eigenorbital of the one-body Hamiltonian \(h\), \(V_k\) comes from the repulsion alone; otherwise, with \(\varepsilon_k=h_{kk}\), it also contains \(\sum_{p\ne k}h_{pk}c_p^\dagger\). To see the two-body part, write the repulsion as \(\frac12\sum v_{pqrs}c_p^\dagger c_q^\dagger c_sc_r\), with \(v_{pqrs}=\langle pq|v|rs\rangle\). Since \([c_sc_r,c_k^\dagger]=\delta_{rk}c_s-\delta_{sk}c_r\), the commutator has two terms. They are equal, because \(v_{pqrs}=v_{qpsr}\) and exchanging \(c_p^\dagger\) and \(c_q^\dagger\) changes the sign. The result is
\[
\Big[\tfrac12\sum v_{pqrs}c_p^\dagger c_q^\dagger c_sc_r,\;c_k^\dagger\Big]=\sum_{pqs}v_{pqks}\,c_p^\dagger c_q^\dagger c_s .
\]
The photoelectron scatters from \(k\) to \(p\) while an ion electron moves from \(s\) to \(q\) (here \(s\) labels an orbital). Assumption 3 discards these processes. They comprise elastic scattering, which leaves the ion state unchanged, and inelastic scattering between ion states, in which the photoelectron loses or gains energy. The losses are the extrinsic losses, whose amplitudes add to those of the intrinsic excitations already present in \(|s\rangle\), so interference is discarded too. A static average of the ion's potential can be kept by letting it determine the orbital \(k\); \(V_k\) is then the remainder. For a charged ion this matters, since the Coulomb tail distorts the outgoing wave at any distance.

## Lemma 3: one removal operator remains

For any one-body \(\Delta\) and orthonormal orbitals,
\[
c_k\Delta=\sum_q\Delta_{kq}c_q+\Delta c_k .
\]

*Proof.* Move \(c_k\) to the right, using \(c_kc_p^\dagger=\delta_{kp}-c_p^\dagger c_k\) and then \(c_kc_q=-c_qc_k\):
\[
c_kc_p^\dagger c_q=\delta_{kp}c_q-c_p^\dagger c_kc_q=\delta_{kp}c_q+c_p^\dagger c_qc_k .
\]
Multiply by \(\Delta_{pq}\) and sum. \(\square\)

The matrix element is therefore
\[
\langle s|c_k\Delta|0\rangle=\sum_q\Delta_{kq}g_s(q)+\langle s|\Delta c_k|0\rangle ,
\]
and assumption 2 removes the last term. In a correlated ground state an orbital is in general not exactly empty, so for a real system this step is an approximation that is good when the occupation of \(k\) is small. In a test where \(k\) was weakly mixed into the ground state, the identity held and the last term reached 0.006 in the units of the light operator. A bare plane wave has the same defect: it overlaps the bound orbitals, so \(c_k|0\rangle=\sum_q\langle k|q\rangle c_q|0\rangle+\dots\) does not vanish.

## Proof of the theorem

Assumption 2 makes the states \(c_k^\dagger|s\rangle\) orthonormal, because \(\langle s|c_kc_{k'}^\dagger|s'\rangle=\delta_{kk'}\delta_{ss'}-\langle s|c_{k'}^\dagger c_k|s'\rangle\) and the last term is zero. Put \(\langle\Psi_{ks}|=\langle s|c_k\) into Lemma 1 and use Lemma 3. Since \(E_s-E_0=-\varepsilon_s\), the delta function becomes \(\delta(\varepsilon_k-\omega-\varepsilon_s)\), which proves the first form. Expanding the square,
\[
\Big|\sum_q\Delta_{kq}g_s(q)\Big|^2=\sum_{pq}\Delta_{kp}\,g_s(p)g_s(q)^*\,\Delta_{kq}^* ,
\]
and summing over \(s\) with the delta function gives the second. \(\square\)

The strengths and energies of the first form were tested against transitions between many-body eigenstates of a model with a non-interacting photoelectron.

## Relation to the Green's function

The time-ordered Green's function has the spectral form
\[
G_{pq}(E)=\sum_n\frac{\langle0|c_p|n\rangle\langle n|c_q^\dagger|0\rangle}{E-(E_n-E_0)+i\eta}+\sum_s\frac{g_s(p)g_s(q)^*}{E-\varepsilon_s-i\eta},
\]
where \(n\) runs over \((N+1)\)-electron states. Below the chemical potential the first sum has no poles, and it drops out of \(G-G^\dagger\) as \(\eta\to0\). In the second sum the numerators form a Hermitian matrix, and
\[
\frac1{x-i\eta}-\frac1{x+i\eta}=\frac{2i\eta}{x^2+\eta^2}\to2\pi i\,\delta(x).
\]
Hence \(A=(G-G^\dagger)/(2\pi i)\), and on the diagonal \(A_{pp}=\operatorname{Im}G_{pp}/\pi\). Integrating over the removal energies and using completeness of the ion states,
\[
\int dE\,A_{pq}(E)=\sum_s\langle0|c_q^\dagger|s\rangle\langle s|c_p|0\rangle=\langle0|c_q^\dagger c_p|0\rangle ,
\]
so \(A_{pp}\) integrates to the occupation of \(p\).

This is where a GW calculation enters: it supplies an approximate \(G\). If the difference between the self-energy and the mean-field potential is kept diagonal in the mean-field orbitals, then \(G^{-1}\) and \(G\) are diagonal in them, and so is \(A\). The cross terms between different mean-field orbitals are then absent by construction. Interference between the sites within one orbital remains, in \(\Delta_{kp}\).

## Corollary: reduction to the diagonal

**(a) Diagonal \(A\).** If \(A_{pq}=0\) for \(p\ne q\), then
\[
J_k=2\pi\sum_p|\Delta_{kp}|^2A_{pp}(\varepsilon_k-\omega).
\]
Symmetry can ensure this. Let a unitary \(S\) commute with \(H\), leave \(|0\rangle\) unchanged up to a phase, and act as \(Sc_p^\dagger S^\dagger=\lambda_pc_p^\dagger\). Since \(A_{pq}(E)=\langle0|c_q^\dagger\,\delta(E-E_0+H)\,c_p|0\rangle\), inserting \(S^\dagger S\) gives \(A_{pq}=\lambda_q\lambda_p^*A_{pq}\). Elements between different labels vanish. In a crystal, translations do this for different crystal momenta, but bands of the same momentum and symmetry can still mix.

**(b) Selection by the light.** If \(\Delta_{kq}\) is nonzero for a single bound orbital \(p\), then \(J_k=2\pi|\Delta_{kp}|^2A_{pp}\), whatever the off-diagonal elements are.

**(c) Line shape.** At fixed \(\omega\), scanning \(\varepsilon_k\) changes \(k\). The spectrum has the shape of \(A_{pp}\) if (b) holds, or (a) with one contributing \(p\), and if \(|\Delta_{kp}|^2\) and the factor \(k\) from the density of states vary little over it.

**(d) Trace.** A spectrum proportional to \(\sum_pA_{pp}\) follows from (a) if all \(|\Delta_{kp}|^2\) are also equal, and if their common value and the factor \(k\) vary little over the spectrum.

**Remark.** A nondegenerate line contributes the matrix \(g_s(p)g_s(q)^*\), which is diagonal when \(g_s\) has a single nonzero component. If one basis makes all such lines diagonal, any two Dyson orbitals are either parallel or orthogonal. This gives a simple check for a computed spectrum.

## A two-site molecule

Take two electrons on sites L and R, with levels \(-0.60\) and \(-0.50\), hopping \(t=0.10\) and on-site repulsion \(U=0.40\) hartree. These are round model parameters. A spin-up electron is removed; spin-down gives the same lines, because the ground state is a singlet.

The ion holds one electron, so its energies are
\[
-0.55\mp\sqrt{0.05^2+0.10^2}=-0.6618,\ -0.4382\ \text{hartree}.
\]
Diagonalization gives \(E_0=-1.1860\) hartree. The removal energies are \(-1.1860+0.6618=-0.5242\) hartree (\(-14.26\) eV) for the main line and \(-1.1860+0.4382=-0.7478\) hartree (\(-20.35\) eV) for the satellite. The Dyson orbitals in the order (L, R) are
\[
g_{\rm m}=(0.626,\,0.667),\qquad g_{\rm sat}=(0.374,\,-0.152),
\]
with squared norms 0.837 and 0.163. These add to 1, the number of spin-up electrons. The overlap is \(0.626\times0.374-0.667\times0.152=0.133\). Divided by the norms it is \(0.133/\sqrt{0.837\times0.163}=0.36\), neither 0 nor 1, so no fixed orthonormal basis makes \(A\) diagonal here.

### Angle dependence

Let the sites be 3.0 bohr apart and emit with equal, isotropic amplitudes \(D\), apart from the phase \(e^{-i\mathbf k\cdot\mathbf X}\) of a wave from position \(\mathbf X\). A real dipole amplitude also depends on polarization and on \(k\); both are left out. With L at \(-\mathbf R/2\), R at \(+\mathbf R/2\) and \(\varphi_s=k_sR\cos\theta\),
\[
\frac{|\sum_q\Delta_{kq}g_s(q)|^2}{|D|^2}=\big|g_Le^{i\varphi_s/2}+g_Re^{-i\varphi_s/2}\big|^2=g_L^2+g_R^2+2g_Lg_R\cos\varphi_s .
\]
The last term is the off-diagonal part of \(A\) in the site basis. This split depends on the basis: in orbitals spread over both sites, part of the same interference moves into the diagonal terms through \(|\Delta_{kp}|^2\). At \(\omega=2.00\) hartree the kinetic energies are 1.476 and 1.252 hartree, so \(k=\sqrt{2\varepsilon_k}\) is 1.718 and 1.583 bohr\(^{-1}\).

At \(\theta=60^\circ\) the main line has \(\varphi=1.718\times3.0\times0.5=2.58\) and \(\cos\varphi=-0.845\). Its strength is \(0.837-0.835\times0.845=0.131\). For the satellite \(g_Lg_R\) is negative, \(\cos\varphi=-0.7195\), and the strength is \(0.1634+0.1141\times0.7195=0.2455\).

| Case | Main | Satellite | Ratio |
|---|---|---|---|
| \(0^\circ\) | 1.194 | 0.159 | 0.13 |
| \(60^\circ\) | 0.131 | 0.246 | 1.87 |
| \(90^\circ\) | 1.671 | 0.049 | 0.03 |
| Diagonal terms, site basis | 0.837 | 0.163 | 0.20 |
| Angular average | 0.690 | 0.187 | 0.27 |

At \(60^\circ\) the satellite is the stronger line, mainly because the two sites interfere destructively for the main line: 0.131 is already below the diagonal satellite strength 0.163. Constructive interference raises the satellite further. The density-of-states factor would multiply the ratios at fixed angle by \(1.583/1.718=0.92\), a minor change.

Averaging over directions does not restore the site-diagonal result. Since \(\frac12\int_{-1}^1du\,\cos(kRu)=\sin(kR)/(kR)\), the average is
\[
g_L^2+g_R^2+2g_Lg_R\frac{\sin(kR)}{kR}.
\]
The interference term oscillates with \(kR\) inside an envelope that falls only as \(1/(kR)\). Here \(kR\) is about 5, and the averaged ratio is still 39% above the diagonal one.

### Equal levels: a case where \(A\) is diagonal

Set both levels to \(e=-0.55\) hartree. Parity now separates the bonding orbital \(b=(L+R)/\sqrt2\), of energy \(e-t\), from the antibonding orbital \(a=(L-R)/\sqrt2\), of energy \(e+t\). The ground state mixes the doubly occupied states \(|bb\rangle\) and \(|aa\rangle\). Each site has probability \(\frac12\) in either orbital, so all four matrix elements of the repulsion equal \(2U(\tfrac12)^2=U/2\), and
\[
H=2e+\frac U2+\begin{pmatrix}-2t&U/2\\U/2&2t\end{pmatrix}.
\]
In the lower eigenstate the weights satisfy \(w_b+w_a=1\) and \(w_b-w_a=2t/\sqrt{4t^2+U^2/4}\). Therefore
\[
w_b=\frac12\left(1+\frac{2t}{\sqrt{4t^2+U^2/4}}\right)=\frac12\left(1+\frac{0.20}{0.283}\right)=0.854,\qquad w_a=0.146 .
\]
Removing a spin-up electron from \(|bb\rangle\) leaves the ion in \(b\), and from \(|aa\rangle\) in \(a\). The Dyson orbitals are thus \(b\) and \(a\) times numbers of squared modulus \(w_b\) and \(w_a\). The light amplitudes are \(\sqrt2D\cos(\varphi/2)\) and \(i\sqrt2D\sin(\varphi/2)\), so the strengths are
\[
2w_b\cos^2(\varphi_{\rm m}/2),\qquad 2w_a\sin^2(\varphi_{\rm sat}/2)
\]
in units of \(|D|^2\). The diagonal formula (a) holds, yet the line ratio still varies with angle, because the two matrix elements depend differently on angle. With the same \(\omega\) and distance, the strengths at \(60^\circ\) are 0.136 and 0.253, a ratio of 1.86, so the inversion of the two lines does not require off-diagonal elements of \(A\) in every basis. For \(U\to0\) the satellite weight vanishes; for \(U\gg t\) both weights tend to \(\frac12\).

## How the sudden limit is reached in a solvable model

Return to unequal levels and let the light act on L alone. By (b) the sudden strengths are the weights of \(A_{LL}\): 0.392 and 0.140, with ratio 0.358. Now restore an interaction. The photoelectron moves on a line, starts at \(x=0\), and feels a repulsion \(v\,\delta(x)\,n_L\) from the electron left on L, with \(v=0.50\) hartree bohr.

By Lemma 2 the final bra, acting on \(\Delta|0\rangle\), supplies the factor \(1+VG^+\), where \(G^+=(E-H+i\eta)^{-1}\). Let \(G_0\) be this resolvent without \(V\). From \(G^+=G_0+G^+VG_0\) follows \((1+VG^+)(1-VG_0)=1\). Source and interaction both sit at \(x=0\), so the amplitudes form a vector over ion states,
\[
M=(1-VG_0)^{-1}S,\qquad S_s=g_s(L),\qquad V_{ss'}=v\langle s|n_L|s'\rangle .
\]
In channel \(s\), \(G_0\) obeys \((k_s^2/2+\tfrac12\partial_x^2)G_0=\delta(x)\). The outgoing solution \(Ce^{ik_s|x|}\) has a slope jump \(2ik_sC\), and half of it must equal 1. Thus \(G_0(0)=-i/k_s\).

At high energy the \(k_s\) approach a common \(k\). Put \(\alpha=v/k\) and let \(n\) be the matrix of \(n_L\), which satisfies \(n^2=n\) for one electron. Then
\[
M=(1+i\alpha n)^{-1}S=S-i\alpha nS-\alpha^2nS+O(\alpha^3).
\]
Since \(S\) and \(n\) are real, the first-order term is imaginary and cannot interfere with \(S\):
\[
|M_s|^2=S_s^2+\alpha^2\big[(nS)_s^2-2S_s(nS)_s\big]+\dots
\]
With \(\alpha^2\approx v^2/(2\omega)\), the leading error falls as \(1/\omega\).

The satellite-to-main ratio of \(|M_s|^2\) is 0.490, 0.411, 0.376, 0.362 and 0.359 at photon energies of 1, 2, 5, 20 and 80 hartree. Relative to the sudden value, the error is 37% at 1 hartree, 15% at 2 hartree and 1.2% at 20 hartree. From 20 to 80 hartree it drops by a factor of 4.07, close to the expected 4. A solution on a spatial grid tested the closed form at 1 and 2 hartree.

The \(1/\omega\) law and its coefficient were derived here for this point source and contact force only. A long-range interaction, an extended source or a solid through which the electron must travel is not covered by the derivation. In a real system the photon wavelength also shrinks as \(\omega\) grows, so the uniform-field assumption eventually fails. The complete values are in the numerical output below.

## Computed results

```
Site levels L, R: -0.60, -0.50 hartree
Hopping t, repulsion U: 0.10, 0.40 hartree
Photon energy: 2.00 hartree; site distance: 3.0 bohr
Ground-state energy E0: -1.18595 hartree
main: ion energy -0.66180 hartree
main: removal energy -0.52415 hartree = -14.263 eV
main: Dyson orbital (L, R) = (0.62585, 0.66701)
main: squared norm 0.83659
main: kinetic energy 1.47585 hartree, k = 1.71805 1/bohr
satellite: ion energy -0.43820 hartree
satellite: removal energy -0.74776 hartree = -20.347 eV
satellite: Dyson orbital (L, R) = (0.37441, -0.15242)
satellite: squared norm 0.16341
satellite: kinetic energy 1.25224 hartree, k = 1.58256 1/bohr
Overlap of the two Dyson orbitals: 0.13266
Sum of squared norms (spin up): 1.00000
Line strengths in units of the squared site amplitude:
angle 0 deg from axis: main 1.19354, satellite 0.15938, ratio 0.1335
angle 60 deg from axis: main 0.13123, satellite 0.24552, ratio 1.8710
angle 90 deg from axis: main 1.67148, satellite 0.04928, ratio 0.0295
diagonal terms only: main 0.83659, satellite 0.16341, ratio 0.1953
average over directions: main 0.69015, satellite 0.18744, ratio 0.2716
Equal levels (-0.55 hartree): bonding weight 0.85355, antibonding weight 0.14645
Contact strength: 0.50 hartree bohr
Light on L only, A_LL weights: main 0.39169, satellite 0.14018
Satellite/main ratio, sudden limit: 0.35789
Satellite/main ratio at photon energy 1 hartree: 0.48958
Satellite/main ratio at photon energy 2 hartree: 0.41134
Satellite/main ratio at photon energy 5 hartree: 0.37625
Satellite/main ratio at photon energy 20 hartree: 0.36216
Satellite/main ratio at photon energy 80 hartree: 0.35894
Ratio error at 20 hartree over that at 80 hartree: 4.069
Time propagation (test case with complex hopping):
duration 150 a.u., level spacing 0.010 hartree
main: emission probability 1.3467e-03, golden rule 1.3532e-03
satellite: emission probability 5.3881e-04, golden rule 5.4143e-04
Largest extra term when k is in the ground state: 0.00630 (dipole units of the test)
```
